# Do gap states decay differently toward a polar crystal's two faces?

**Question**

I am comparing metal contacts on the two opposite faces of a zinc-blende semiconductor cut along its polar [111] axis. One face ends in cations and the other in anions. The bonds look different when read upward and downward, and there is no inversion symmetry. It seems natural that metal-induced gap states should penetrate farther from one face than from the other, even at the same energy. Is that a bulk property of a polar crystal? If not, which symmetry forbids it, and what differences between the faces remain?

**Answer**

It is not a bulk property. At the same real energy and the same real transverse wavevector, the decay lengths available toward the two faces are equal. The reason is Hermiticity, not a spatial symmetry. The conditions are that the bulk is periodic along the surface normal, has couplings of finite range, and carries no macroscopic electric field. The amplitude and atomic composition of the tails can still differ.

**The layer equation**

Divide the crystal into cells of length $c$ along $z$, each large enough that it couples only to its neighbours. Let $\psi_n$ hold the $N$ orbital amplitudes of cell $n$ at fixed transverse wavevector $\mathbf k$. In an orthonormal basis,

$$
(H_0-E)\psi_n+T\psi_{n+1}+T^\dagger\psi_{n-1}=0,\qquad H_0^\dagger=H_0 .
$$

The backward coupling is $T^\dagger$ because the whole Hamiltonian is Hermitian. $T$ itself need not be Hermitian or symmetric, so a polar stacking is allowed.

Periodicity permits solutions $\psi_n=\lambda^n u$. Substituting and dividing by $\lambda^n$ gives

$$
M(\lambda)u=0,\qquad M(\lambda)=H_0-E+\lambda T+\lambda^{-1}T^\dagger .
$$

A solution with $|\lambda|<1$ decays toward $+z$; one with $|\lambda|>1$ decays toward $-z$. I remove from $\lambda$ the pure phase caused by the sideways shift between successive cells. This does not change $|\lambda|$.

**The pairing**

For real $E$, take the adjoint term by term. Since $(\lambda T)^\dagger=\lambda^*T^\dagger$ and $(\lambda^{-1}T^\dagger)^\dagger=T/\lambda^*$,

$$
M(\lambda)^\dagger=H_0-E+\frac{1}{\lambda^*}T+\lambda^*T^\dagger
=M\!\left(\frac1{\lambda^*}\right).
$$

The determinant of an adjoint is the complex conjugate of the determinant, so

$$
\det M(1/\lambda^*)=[\det M(\lambda)]^* .
$$

If $\lambda$ is a root, so is $1/\lambda^*$. Multiplicity is preserved too. Near a root $\lambda_0$ of order $m$, write $\det M(\lambda)=(\lambda-\lambda_0)^m g(\lambda)$ with $g(\lambda_0)\ne0$. Setting $\mu=1/\lambda^*$ gives

$$
\det M(\mu)=\left(\frac1\mu-\lambda_0^*\right)^m[g(\lambda)]^*,\qquad
\frac1\mu-\lambda_0^*=-\frac{\lambda_0^*}{\mu}\left(\mu-\frac1{\lambda_0^*}\right),
$$

which is a root of the same order at $\mu=1/\lambda_0^*$.

A multiplier with $|\lambda|=1$ would be an ordinary Bloch state. In a gap at this $\mathbf k$ there is none, so the finite nonzero roots divide equally between the inside and outside of the unit circle. Density varies as $|\lambda|^{2n}=e^{-|z|/L}$ with $|z|=|n|c$, hence

$$
L=\frac{c}{2|\ln|\lambda||},\qquad
\ln\left|\frac1{\lambda^*}\right|=-\ln|\lambda| .
$$

The two lengths are equal. Because this holds at each $\mathbf k$, the longest length found over all $\mathbf k$ is also the same in both directions.

**Why other symmetries do not do this job**

In a spinless basis of real orbitals, time reversal gives $M(\lambda,\mathbf k)^*=M(\lambda^*,-\mathbf k)$. It pairs $\lambda$ at $\mathbf k$ with $\lambda^*$ at $-\mathbf k$, which has the same modulus and so decays in the same direction. Inversion, where present, reverses the decay but also takes $\mathbf k$ to $-\mathbf k$. Inversion and time reversal together would restore $\mathbf k$, but zinc blende has no inversion. Hermiticity by itself reverses the decay at fixed $\mathbf k$, with no spatial symmetry needed.

There is a physical reading in terms of current. For two solutions $\phi_n,\psi_n$ at the same real energy, define

$$
W_n=\phi_n^\dagger T\psi_{n+1}-\phi_{n+1}^\dagger T^\dagger\psi_n .
$$

Multiply the equation for $\psi_n$ by $\phi_n^\dagger$, multiply the adjoint equation for $\phi_n$ by $\psi_n$, and subtract. The $H_0-E$ terms cancel, leaving $W_n-W_{n-1}=0$. If the solutions have multipliers $\mu$ and $\lambda$, then $W_n=(\mu^*\lambda)^nW_0$. A nonzero constant $W$ therefore requires $\mu^*\lambda=1$. Setting $\phi=\psi$ shows that one evanescent wave alone carries no current. Tunnelling current comes from the overlap of a wave with its partner $1/\lambda^*$.

**A two-orbital polar chain**

The smallest useful case has site energies $-\Delta$ and $+\Delta$ and alternating bonds $g$ and $t$, both nonzero:

$$
M=\begin{pmatrix}-\Delta-E&g+t\lambda\\ g^*+t^*/\lambda&\Delta-E\end{pmatrix}.
$$

Setting the determinant to zero gives

$$
E^2-\Delta^2-|g|^2-|t|^2=g^*t\lambda+\frac{gt^*}{\lambda}.
$$

Write $g^*t=|gt|e^{i\theta}$ and $x=e^{i\theta}\lambda$. Then

$$
x+\frac1x=\frac{E^2-\Delta^2-|g|^2-|t|^2}{|gt|}.
$$

In the gap, $E^2<\Delta^2+(|g|-|t|)^2$, so the right side is below $-2$. The roots are real numbers $x$ and $1/x$. The multipliers are $e^{-i\theta}x$ and $e^{-i\theta}/x$, and the second is $1/\lambda^*$. Unequal atoms and unequal bonds together have not produced unequal lengths.

The compositions do differ in general. The first row gives $c/a=(E+\Delta)/(g+t\lambda)$ for the amplitudes $a,c$ on the two sites. For the partner, $g+t/\lambda^*=(g^*+t^*/\lambda)^*$. The determinant condition says $(g+t\lambda)(g^*+t^*/\lambda)=E^2-\Delta^2$, so for $E\ne\pm\Delta$

$$
\left|\frac ca\right|_{\lambda}\left|\frac ca\right|_{1/\lambda^*}
=\frac{(E+\Delta)^2}{|E^2-\Delta^2|}=\left|\frac{E+\Delta}{E-\Delta}\right| .
$$

Nothing here makes the two ratios equal. In the general problem, a vector obeying $w^\dagger M(\lambda)=0$ also obeys $M(\lambda)^\dagger w=M(1/\lambda^*)w=0$. The partner is thus built from the left null vector of $M(\lambda)$, whereas the original wave is its right null vector.

**A zinc-blende example**

Take one $s$ and three $p$ orbitals per atom, with nearest-neighbour bonds and rounded parameters in the rough regime of GaAs. The lattice constant is 0.565 nm, so $c=0.565/\sqrt3=0.326$ nm. The $s,p$ energies are $-8.3,1.0$ eV on the anion and $-2.7,3.7$ eV on the cation. The four anion-to-cation bonds lie along $(s_x,s_y,s_z)$, with each $s_i=\pm1$ and $s_xs_ys_z=1$. With anion orbitals as rows and cation orbitals as columns, the bond matrix $h$ has

$$
h_{ss}=\tfrac14V_{ss},\quad h_{si}=\tfrac14s_iV_{sp},\quad h_{is}=-\tfrac14s_iV_{ps},
$$
$$
h_{ii}=\tfrac14V_{xx},\quad h_{ij}=\tfrac14s_is_jV_{xy}\ (i\ne j).
$$

Here $V_{ss}=-6.4$, $V_{xx}=1.9$, $V_{xy}=5.0$, $V_{sp}=4.5$ and $V_{ps}=5.8$ eV. The direct gap is 1.47 eV.

Cell $n$ contains an anion $a_n$ and a cation $c_n$ joined by three bonds, whose phased sum is $G$. The fourth bond, $t$, joins $a_n$ to $c_{n+1}$. With site-energy matrices $\varepsilon_a,\varepsilon_c$,

$$
(\varepsilon_a-E)a_n+Gc_n+tc_{n+1}=0,
$$
$$
(\varepsilon_c-E)c_n+G^\dagger a_n+t^\dagger a_{n-1}=0 .
$$

The second equation gives $a_n$ from $(a_{n-1},c_n)$, and the first then gives $c_{n+1}$:

$$
a_n=-(G^\dagger)^{-1}[(\varepsilon_c-E)c_n+t^\dagger a_{n-1}],
$$
$$
c_{n+1}=-t^{-1}[(\varepsilon_a-E)a_n+Gc_n].
$$

The eigenvalues of this eight-component map are the multipliers. At $\mathbf k=0$ and 0.50 eV above the valence edge $E_v$, the slowest decaying one is $\lambda=0.7540$; its partner is $1/0.7540=1.326$. Thus

$$
L=\frac{0.3262}{2|\ln0.7540|}=0.578\ \text{nm}=5.78\ \text{Å}
$$

in both directions.

The same length can be obtained without multipliers. Take an 80-cell slab and attach an idealized broad-band metal by adding $-i\Gamma/2$ to all orbitals of both end cells, with $\Gamma=2$ eV. If $H$ is the isolated slab Hamiltonian and $\hat\Gamma$ is the matrix with $\Gamma$ on the end-cell orbitals, then $\mathcal G^{-1}=E-H+i\hat\Gamma/2$. From $(\mathcal G^\dagger)^{-1}-\mathcal G^{-1}=-i\hat\Gamma$, multiplication by $\mathcal G$ on the left and $\mathcal G^\dagger$ on the right gives $\mathcal G-\mathcal G^\dagger=-i\mathcal G\hat\Gamma\mathcal G^\dagger$. The density matrix per unit energy is therefore

$$
-\frac{\mathcal G-\mathcal G^\dagger}{2\pi i}=\frac{\mathcal G\hat\Gamma\mathcal G^\dagger}{2\pi},
$$

and it separates into a contribution from each contact. Between 20 and 30 cells from its contact, each tail has a fitted length of 0.578 nm.

Their amplitudes are unequal. Twenty cells in, the tail from the anion face is 3.88 times as dense as that from the cation face, for identical contact broadening. The anion share of each cell's density is 0.76 in the former and 0.50 in the latter. The shares and the density ratio refer to the stated cell; pairing each anion with the cation above it, and comparing cells at the same depth from each face, would change the ratio to 3.32. The ratio also depends strongly on the contact: it is 15.7 for $\Gamma=0.5$ eV and 1.64 for $\Gamma=8$ eV. It is therefore not a property of the two faces alone. Raising the cation end cell by 1.0 eV multiplies its distant tail by 0.81 but leaves the length at 0.578 nm.

At a general transverse wavevector, with components 0.5 and 3.0 nm$^{-1}$ along $[1\bar10]$ and $[11\bar2]$, the slow multiplier is complex: $\lambda=0.551+0.076i$. Its partner is $1.780+0.244i=1/\lambda^*$. The phase is the same, the modulus is inverted, and both lengths are 0.278 nm.

**What can make the faces look different**

*Different Fermi positions.* Decay depends on energy. At $\mathbf k=0$ the model gives:

| $E-E_v$ (eV) | $L$, either direction (nm) |
|---:|---:|
| 0.2 | 0.817 |
| 0.3 | 0.690 |
| 0.5 | 0.578 |
| 0.7 | 0.538 |
| 0.9 | 0.540 |
| 1.2 | 0.656 |

If one face had its Fermi level at 0.3 eV and the other at 0.5 eV above the valence edge, the first tail at $\mathbf k=0$ would be $0.690/0.578=1.19$ times as long. Exchanging the two energies would exchange the lengths.

*Different modes excited.* A contact may fail to couple to the slowest wave, for instance because its states have the wrong symmetry. Its tail then shows a faster member of the same bulk set. Near the surface several modes overlap, so a slope taken over the first few cells need not be the asymptotic one. In this direct-gap model the slowest decay is at $\mathbf k=0$, so a contact that excites many $\mathbf k$ also mixes in shorter decay lengths. Summed over the surface zone at 0.50 eV with $\Gamma=2$ eV, the apparent length between cells 1 and 3 is about 0.21 nm at the cation face and 0.24 nm at the anion face, well below 0.578 nm. In an indirect-gap crystal the slowest decay near the conduction edge can lie at another $\mathbf k$.

*An electric field.* A field breaks periodicity and moves the local band edges relative to $E$. I placed a source inside the slab at 0.3 eV above the local valence edge and fitted 8 to 16 cells away. Without a field the lengths are both 0.690 nm. With 0.149 MV/cm raising the bands toward $+z$, they become 0.767 nm toward $+z$ and 0.639 nm toward $-z$. Toward $+z$ the fixed energy approaches the valence edge, where the table shows longer decay. Reversing the field reverses the ordering.

*Loss or finite lifetime.* For complex energy, the adjoint relation becomes $M(\lambda,E)^\dagger=M(1/\lambda^*,E^*)$. The partner belongs to $E^*$, not to $E$. Adding an imaginary part of 0.10 eV at the general wavevector above leaves a largest mismatch of 0.0044 per cell between the inward and outward values of $|\ln|\lambda||$. That value belongs to the fastest-decaying pair; for the slowest pair it is 0.0025 per cell, about 0.4% of its rate. The equality at this single wavevector is then lost, though by little here. It survives in a weaker form. In a spinless basis of real orbitals, $H_0(\mathbf k)^{\mathsf T}=H_0(-\mathbf k)$ and $T(\mathbf k)^{\mathsf T}=T(-\mathbf k)^\dagger$, so $M(\lambda,\mathbf k)^{\mathsf T}=M(1/\lambda,-\mathbf k)$ even at complex $E$. With a uniform imaginary part, the lengths toward the two faces therefore remain equal at $\mathbf k=0$ and in the full set over all $\mathbf k$; the mismatch in length appears only when $\mathbf k$ and $-\mathbf k$ are told apart.

**How this relates to a real GaAs contact**

The gap is close to the rough room-temperature value of 1.4 eV, and a penetration of a few tenths of a nanometre is a reasonable scale for states well inside such a gap. The absolute length is less certain than its digits suggest. The model's electron mass is about 0.11 of the free mass, against 0.067 measured in GaAs. A two-band estimate with the measured mass and a 1.42 eV gap gives about 0.66 nm at 0.50 eV above the valence edge. That estimate is rough too: with the model's own mass and gap, the same formula gives 0.51 nm, where the full bands give 0.578 nm. An eight-band $\mathbf k\cdot\mathbf p$ model with standard GaAs parameters gives 0.66 to 0.68 nm along [111]. Only the scale, roughly 0.6 to 0.7 nm at this energy and $\mathbf k=0$, should be carried over to GaAs. The equality of the two directions does not depend on this. Adding spin-orbit coupling, with rough atomic splittings of 0.4 eV on the anion and 0.2 eV on the cation, changes the length from 0.578 to 0.569 nm at 0.50 eV above the new valence edge. This is a 1.5% reduction, again equal in both directions.

Real junctions also break the no-field assumption. For doping of $10^{17}$ cm$^{-3}$, band bending $V=0.8$ V and relative permittivity 13, uniform depletion gives a width $W=107$ nm and a peak field $2V/W=0.149$ MV/cm. Over 0.578 nm the bands shift by 8.6 meV. Between $E-k_BT$ and $E+k_BT$ at 300 K, a span of 51.7 meV, the length falls from 0.587 to 0.570 nm. By proportion, 8.6 meV changes it by about 0.003 nm, or 0.5%. At fixed band bending the peak field grows as the square root of the doping; at $10^{18}$ cm$^{-3}$ it is 0.47 MV/cm and the change is about 1.7%. The earlier fit showed a much larger effect for two reasons: it was made 8 to 16 cells from the source, where the accumulated band shift is larger, and at 0.3 eV, where the table shows the length changing faster with energy.

Reconstruction, interface charge and chemical reaction are not calculated here. They can change the amplitude, the Fermi position and the first few cells. A difference between two measured contacts should therefore be sought in those quantities before being assigned to a directional bulk decay length. The numerical output gives the remaining digits.

## Computed values

```
Lattice constant: 0.565 nm
Repeat along [111]: 0.3262 nm
Onsite s,p anion: -8.3, 1.0 eV
Onsite s,p cation: -2.7, 3.7 eV
Vss, Vxx, Vxy: -6.4, 1.9, 5.0 eV
Vsapc, Vpasc: 4.5, 5.8 eV
Valence edge, gap: 0.0192, 1.4665 eV
Main energy above valence edge: 0.50 eV
Slow inward multiplier, cation face: 0.754028
Its outside partner: 1.326211
Imaginary parts: 0.0e+00, 0.0e+00
Product lam*conj(partner): 1.00000000
Bulk density lengths +z,-z: 0.57771, 0.57771 nm
Slab length, cation face: 0.57771 nm
Slab length, anion face: 0.57771 nm
Metal width on end-cell orbitals: 2.0 eV
Densities below: normal k, one spin, per eV per cell
End-cell density cation,anion: 4.4501e-01, 6.5266e-01
Density 20 cells in cation,anion: 1.0133e-06, 3.9322e-06
Tail density ratio anion/cation: 3.8806
Anion share in tails cation,anion: 0.4999, 0.7649
Surface shift on cation end: 1.0 eV
Shifted/original tail density: 0.8114
Length with shifted surface: 0.57771 nm
E-Ev=0.2 eV: lengths +z,-z 0.8172, 0.8172 nm
E-Ev=0.3 eV: lengths +z,-z 0.6901, 0.6901 nm
E-Ev=0.5 eV: lengths +z,-z 0.5777, 0.5777 nm
E-Ev=0.7 eV: lengths +z,-z 0.5381, 0.5381 nm
E-Ev=0.9 eV: lengths +z,-z 0.5403, 0.5403 nm
E-Ev=1.2 eV: lengths +z,-z 0.6563, 0.6563 nm
General k components: 0.5, 3.0 1/nm
General-k slow lam: 0.55126+0.07569i
General-k partner: 1.78047+0.24446i
General-k lengths +z,-z: 0.27823, 0.27823 nm
General-k pairing error: 3.4e-12
Error if only conjugated: 0.4783
Random overlap-model pairing error: 1.0e-15
Imaginary energy in failure test: 0.10 eV
Complex-E pairing error: 0.0925
Complex-E log-rate mismatch: 0.00445 per cell
Atomic spin-orbit splittings: 0.4, 0.2 eV
Gap with spin-orbit: 1.3473 eV
Spin-orbit lengths +z,-z: 0.56889, 0.56889 nm
Doping: 1.0e+17 cm^-3; bending: 0.8 V
Relative permittivity: 13
Depletion width: 107.2 nm
Peak depletion field: 0.1492 MV/cm
Field shift over main length: 8.62 meV
Field test at E-Ev = 0.3 eV at the source
Zero-field right,left: 0.6897, 0.6897 nm
With field right,left: 0.7665, 0.6387 nm
Reversed right,left: 0.6408, 0.7691 nm
Thermal energy at 300 K: 25.85 meV
Length at E-kT,E+kT: 0.5868, 0.5697 nm
```
